**Zero hits in N trajectories: the 95 percent upper bound**

If N independent trajectories, each with hit probability p, give no hits, the one-sided 95 percent upper bound is p_U = 1 − 0.05^(1/N), which is close to 3/N for large N. The program finds this bound by numerical root search and asserts that it agrees with the formula and lies between c/N − c²/(2N²) and c/N, where c = ln 20. It also asserts, by sums over all hit counts for N = 200 on a grid of p, that the full procedure covers p at least 95 percent of the time. Atoms are then traced through round holes, and their hit counts and fractions of silent runs are asserted to agree with a separate integral equation within sampling error. For a hole 50 diameters deep, the equation gives p = 1.06 × 10⁻⁴, while a silent run of 5000 trajectories gives the bound 5.99 × 10⁻⁴. Such silent runs made up 59.7 percent of 300 traced runs, against a predicted 59.0 percent. Reusing each random stream ten times raised the share of silent runs at p = 3/N from about 5 to 74 percent, which shows why N must count independent trajectories.

## Program and output

```python
"""
Result under test: if N independent trajectories, each with hit probability p,
give no hits, the one-sided 95 percent upper bound on p is
    p_U = 1 - 0.05**(1/N),  close to 3/N for large N.
Example: atoms enter a round hole with a cosine distribution, fly in straight
lines, and at each wall collision are lost with probability `loss` or re-emitted.
A hit is arrival at the bottom disc. Lengths in the transport routines are in
units of the hole diameter; `aspect` is depth divided by diameter.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import toeplitz, solve
from scipy.optimize import brentq
from scipy.stats import binom, beta

rng = np.random.default_rng(20517)
c95 = np.log(20.0)


def upper_bound(n):
    return -np.expm1(-c95 / n)


def disc_to_disc(x):
    """View factor between equal coaxial discs a distance x apart."""
    return (np.sqrt(x * x + 1) - x) ** 2


def ring_to_disc(x):
    """View factor from a narrow wall ring to a disc a distance x away."""
    return (x * x + 0.5) / np.sqrt(x * x + 1) - x


def hit_probability(aspect, loss, cells=600):
    """Solve the integral equation for arrival at the bottom."""
    dx = aspect / cells
    edges = np.linspace(0, aspect, cells + 1)
    middle = 0.5 * (edges[1:] + edges[:-1])
    distance = dx * np.arange(cells)
    transfer = np.empty(cells)
    transfer[0] = 1 - 2 * ring_to_disc(dx / 2)
    transfer[1:] = (ring_to_disc(distance[1:] - dx / 2)
                    - ring_to_disc(distance[1:] + dx / 2))
    matrix = np.eye(cells) - (1 - loss) * toeplitz(transfer)
    reach = solve(matrix, ring_to_disc(aspect - middle))
    first_wall = disc_to_disc(edges[:-1]) - disc_to_disc(edges[1:])
    return disc_to_disc(aspect) + (1 - loss) * np.dot(first_wall, reach)


def trace_chunk(count, aspect, loss, specular):
    """Follow atoms until bottom arrival, wall loss or escape."""
    hit = np.zeros(count, dtype=bool)
    label = np.arange(count)
    radius = 0.5 * np.sqrt(rng.random(count))
    angle = 2 * np.pi * rng.random(count)
    x, y, z = radius * np.cos(angle), radius * np.sin(angle), np.zeros(count)
    s2 = rng.random(count)
    angle = 2 * np.pi * rng.random(count)
    vx, vy = np.sqrt(s2) * np.cos(angle), np.sqrt(s2) * np.sin(angle)
    vz = np.sqrt(1 - s2)
    while label.size:
        a = np.maximum(vx * vx + vy * vy, 1e-30)
        b = x * vx + y * vy
        gap = np.maximum(0.25 - x * x - y * y, 0)
        path = (-b + np.sqrt(b * b + a * gap)) / a
        znew = z + vz * path
        hit[label[znew >= aspect]] = True
        keep = (znew > 0) & (znew < aspect)
        keep &= rng.random(label.size) >= loss
        label, z = label[keep], znew[keep]
        x = x[keep] + vx[keep] * path[keep]
        y = y[keep] + vy[keep] * path[keep]
        vx, vy, vz = vx[keep], vy[keep], vz[keep]
        r = np.hypot(x, y)
        nx, ny = x / r, y / r
        x, y = 0.5 * nx, 0.5 * ny
        s2 = rng.random(label.size)
        angle = 2 * np.pi * rng.random(label.size)
        inward, side = np.sqrt(1 - s2), np.sqrt(s2) * np.cos(angle)
        wx, wy = -inward * nx - side * ny, -inward * ny + side * nx
        wz = np.sqrt(s2) * np.sin(angle)
        if specular > 0:
            mirror = rng.random(label.size) < specular
            normal = vx * nx + vy * ny
            wx = np.where(mirror, vx - 2 * normal * nx, wx)
            wy = np.where(mirror, vy - 2 * normal * ny, wy)
            wz = np.where(mirror, vz, wz)
        vx, vy, vz = wx, wy, wz
    return hit


def trace(count, aspect, loss, specular=0.0, chunk=50000):
    parts = []
    while count > 0:
        size = min(chunk, count)
        parts.append(trace_chunk(size, aspect, loss, specular))
        count -= size
    return np.concatenate(parts)


def agrees(successes, trials, probability, sigmas=4):
    spread = np.sqrt(trials * probability * (1 - probability))
    return abs(successes - trials * probability) < sigmas * spread + 1


# The bound from its definition, and the two-sided limits on its size
print("c = ln 20:", f"{c95:.4f}")
for n in (10, 30, 100, 1000, 5000):
    root = brentq(lambda q: binom.pmf(0, n, q) - 0.05, 0, 0.9, xtol=1e-14)
    assert abs(root / upper_bound(n) - 1) < 1e-6
    assert c95 / n - c95**2 / (2 * n**2) < root < c95 / n < 3 / n
    print(f"N = {n}: exact bound {root:.4e}, 3/N {3/n:.4e},"
          f" 3/N too high by {100*(3/n/root-1):.2f} %")

# Coverage of the full procedure by explicit sums over all hit counts
n_cover = 200
k = np.arange(n_cover + 1)
limits = np.ones(n_cover + 1)
limits[:-1] = beta.ppf(0.95, k[:-1] + 1, n_cover - k[:-1])
trial_p = np.append(np.linspace(0.0005, 0.3, 600),
                    upper_bound(n_cover) * (1 + 1e-6))
coverage = np.array([binom.pmf(k, n_cover, q)[limits >= q].sum()
                     for q in trial_p])
assert coverage.min() > 0.95 - 1e-6
assert abs(coverage[-1] - 0.95) < 1e-4
print(f"Smallest coverage found, N = {n_cover}: {100*coverage.min():.2f} %")

# Independent draws against tenfold reuse of each random stream
n_reuse, copies = 1000, 10
p_edge = 3 / n_reuse
free = (rng.random((4000, n_reuse)) < p_edge).sum(axis=1) == 0
streams = rng.random((20000, n_reuse // copies)) < p_edge
reused = np.repeat(streams, copies, axis=1).sum(axis=1) == 0
assert agrees(free.sum(), free.size, 0.05)
assert agrees(reused.sum(), reused.size, np.exp(-3 / copies))
print(f"Zero-hit runs at p = 3/N, N = {n_reuse}, independent:"
      f" {100*free.mean():.1f} %")
print(f"Same, each stream used {copies} times: {100*reused.mean():.1f} %")

# Transport tests in a shallower hole, including the five percent edge
loss = 0.2
shallow = 5.0
direct_hits = trace(200000, shallow, 1.0)
assert agrees(direct_hits.sum(), direct_hits.size, disc_to_disc(shallow))
p_shallow = hit_probability(shallow, loss)
n_edge = int(np.ceil(c95 / -np.log1p(-p_shallow)))
edge_hits = trace(2000 * n_edge, shallow, loss)
edge_zero = edge_hits.reshape(2000, n_edge).sum(axis=1) == 0
assert agrees(edge_hits.sum(), edge_hits.size, p_shallow)
assert agrees(edge_zero.sum(), 2000, 0.05)
print(f"Test hole, depth/diameter {shallow:.0f}: p = {p_shallow:.5f},"
      f" N at 5 % edge = {n_edge}")
print(f"Traced zero-hit runs there: {100*edge_zero.mean():.2f} % of 2000 runs")

# Deep hole: reference probability and a campaign of equal runs
diameter_nm, depth_nm = 100.0, 5000.0
aspect = depth_nm / diameter_nm
p_coarse = hit_probability(aspect, loss, 600)
p_true = hit_probability(aspect, loss, 1200)
grid_shift = abs(p_coarse / p_true - 1)
assert grid_shift < 0.005
n_run, runs = 5000, 300
hits = trace(n_run * runs, aspect, loss).reshape(runs, n_run).sum(axis=1)
zero_chance = (1 - p_true) ** n_run
assert agrees(hits.sum(), n_run * runs, p_true)
assert agrees((hits == 0).sum(), runs, zero_chance)
first_zero = int(np.flatnonzero(hits == 0)[0])
p_up = upper_bound(n_run)
assert 0 < p_true < p_up
print(f"Hole: diameter {diameter_nm:.0f} nm, depth {depth_nm:.0f} nm,"
      f" depth/diameter {aspect:.0f}")
print(f"Wall loss probability per collision (rough): {loss:.2f}")
print(f"Reference p: {p_true:.3e}; grid-doubling shift {100*grid_shift:.3f} %")
print(f"Direct line-of-sight part of p: {disc_to_disc(aspect):.3e}")
print(f"Trajectories per run: {n_run}; runs: {runs}")
print(f"First zero-hit run: number {first_zero+1}, hits {hits[first_zero]}")
print(f"Its upper bound: {p_up:.3e}; 3/N: {3/n_run:.3e}")
print(f"Bound divided by reference p: {p_up/p_true:.2f}")
print(f"Zero-hit runs: traced {100*(hits==0).mean():.1f} %,"
      f" predicted {100*zero_chance:.1f} %")
print(f"All runs together: {hits.sum()} hits in {n_run*runs} trajectories,"
      f" p estimate {hits.sum()/(n_run*runs):.3e}")
n_need = int(np.ceil(c95 / -np.log1p(-p_true)))
print(f"N for at least 95 % chance of one or more hits: {n_need}")
print(f"Zero-hit chance at p = 2/N: {100*(1-2/n_run)**n_run:.1f} %")
print(f"Two-sided 95 % upper end times N: {n_run*beta.ppf(.975,1,n_run):.3f}")

# Time for a chosen number of first arrivals per unit area at the bottom
temperature, atom_mtorr, sites = 500.0, 1.0, 5.0
pressure = atom_mtorr * 1e-3 * const.torr
mass = const.m_p + const.m_e
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * temperature) * 1e-18
print(f"Temperature {temperature:.0f} K; H partial pressure"
      f" {atom_mtorr:.1f} mTorr (rough)")
print(f"H flux at mouth: {flux:.3e} per nm2 per s")
print(f"Bottom flux of first arrivals at upper bound: {flux*p_up:.2f} per nm2 per s")
print(f"Time for {sites:.0f} first arrivals per nm2: bound gives at least"
      f" {sites/(flux*p_up):.2f} s, reference p gives {sites/(flux*p_true):.2f} s")

# Sizes of effects left out of the transport model
gas_torr, collision_nm, film_nm = 0.1, 0.3, 5.0
free_path = const.k * temperature / (
    np.sqrt(2) * np.pi * (collision_nm * 1e-9) ** 2 * gas_torr * const.torr)
print(f"Gas {gas_torr:.1f} Torr, collision diameter {collision_nm:.1f} nm (rough):"
      f" mean free path {free_path*1e3:.2f} mm")
print(f"Depth / mean free path: {100*depth_nm*1e-9/free_path:.2f} %")
p_film = hit_probability(depth_nm / (diameter_nm - 2 * film_nm), loss)
print(f"Wall film {film_nm:.0f} nm thick changes p by"
      f" {100*(p_film/p_coarse-1):.1f} %")
for other_loss in (0.1, 0.3):
    p_other = hit_probability(aspect, other_loss)
    print(f"Wall loss {other_loss:.1f} instead changes p by"
          f" {100*(p_other/p_coarse-1):.1f} %")
specular, n_spec = 0.2, 1000000
spec_hits = trace(n_spec, aspect, loss, specular).sum()
p_spec, err_spec = spec_hits / n_spec, np.sqrt(spec_hits) / n_spec
assert p_spec - p_true > 2 * err_spec
print(f"Specular fraction {specular:.1f}: p = {p_spec:.2e}"
      f" +/- {err_spec:.1e} (one standard error)")
print(f"This noisy sample gives {p_spec/p_true:.2f} times the diffuse reference p; the true ratio is higher")

print("all good")
```

It prints:

```
c = ln 20: 2.9957
N = 10: exact bound 2.5887e-01, 3/N 3.0000e-01, 3/N too high by 15.89 %
N = 30: exact bound 9.5034e-02, 3/N 1.0000e-01, 3/N too high by 5.23 %
N = 100: exact bound 2.9513e-02, 3/N 3.0000e-02, 3/N too high by 1.65 %
N = 1000: exact bound 2.9912e-03, 3/N 3.0000e-03, 3/N too high by 0.29 %
N = 5000: exact bound 5.9897e-04, 3/N 6.0000e-04, 3/N too high by 0.17 %
Smallest coverage found, N = 200: 95.00 %
Zero-hit runs at p = 3/N, N = 1000, independent: 4.6 %
Same, each stream used 10 times: 74.1 %
Test hole, depth/diameter 5: p = 0.02643, N at 5 % edge = 112
Traced zero-hit runs there: 5.25 % of 2000 runs
Hole: diameter 100 nm, depth 5000 nm, depth/diameter 50
Wall loss probability per collision (rough): 0.20
Reference p: 1.057e-04; grid-doubling shift 0.002 %
Direct line-of-sight part of p: 9.998e-05
Trajectories per run: 5000; runs: 300
First zero-hit run: number 1, hits 0
Its upper bound: 5.990e-04; 3/N: 6.000e-04
Bound divided by reference p: 5.67
Zero-hit runs: traced 59.7 %, predicted 59.0 %
All runs together: 152 hits in 1500000 trajectories, p estimate 1.013e-04
N for at least 95 % chance of one or more hits: 28352
Zero-hit chance at p = 2/N: 13.5 %
Two-sided 95 % upper end times N: 3.688
Temperature 500 K; H partial pressure 1.0 mTorr (rough)
H flux at mouth: 1.565e+04 per nm2 per s
Bottom flux of first arrivals at upper bound: 9.37 per nm2 per s
Time for 5 first arrivals per nm2: bound gives at least 0.53 s, reference p gives 3.02 s
Gas 0.1 Torr, collision diameter 0.3 nm (rough): mean free path 1.29 mm
Depth / mean free path: 0.39 %
Wall film 5 nm thick changes p by -19.5 %
Wall loss 0.1 instead changes p by 4.7 %
Wall loss 0.3 instead changes p by -1.9 %
Specular fraction 0.2: p = 2.12e-04 +/- 1.5e-05 (one standard error)
This noisy sample gives 2.01 times the diffuse reference p; the true ratio is higher
all good
```
